# Linear Rashba Splitting from p Orbitals in Ferroelectric GeTe: verification in Python

```python
"""Linear Rashba splitting of ferroelectric GeTe from a p-orbital lattice model.

Result under test: at the zone-face point Z on the polar axis n = [111], a
doublet with j_z = +-1/2 splits as E0 +- |alpha| q for q perpendicular to n,
    alpha = sqrt(2) * w * (a_z*b_plus - a_plus*b_z).
a, b   : real amplitudes on Te and Ge in the basis (p_z up, p_plus down)
w      : linear Te-Ge hopping between p_z and p_x, T_zx = -w q_x
D      : Te-Ge mixing at Z caused by the displacement u of Ge along n
lambda : atomic spin-orbit constant in lambda L.S
Energies are in eV, lengths in angstrom, wavevectors in 1/angstrom.
The formula for alpha is tested against the spectrum of the full lattice
Hamiltonian.
"""
import numpy as np
from scipy import constants as sc

# Round model parameters, rough for GeTe
A = 6.0                    # pseudocubic lattice constant
U = 0.25                   # displacement of Ge relative to Te along n
V_SIGMA, V_PI = 1.9, -0.4  # hoppings at bond length A/2, scaling as d**-2
GE_LEVEL = 1.5             # Ge p level above the mean Te p level
TE_SPLIT, GE_SPLIT = 1.0, 0.0   # trigonal splittings e_z - e_perp
SOC = (0.6, 0.15)          # lambda of Te and of Ge
V_SP = 1.2                 # s-p hopping, used only to size the s shells
TE_S, GE_S = -10.0, -6.5   # s levels, used only to size the s shells
STRETCH = 0.04             # lattice stretch along n, used only for sizing
HOLES = 5e20               # hole density per cm3, used only for sizing

n = np.ones(3) / np.sqrt(3)
x = np.array([2.0, -1.0, -1.0]) / np.sqrt(6)
y = np.cross(n, x)
I3 = np.eye(3)
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
levi = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    levi[i, j, k], levi[i, k, j] = 1, -1
L_DOT_S = sum(np.kron(-1j * levi[m], pauli[m] / 2) for m in range(3))


def bond_list(q, u, stretch=0.0):
    """Bloch phase and true Te-to-Ge vector of the six bonds at k = Z + q."""
    frame = I3 + stretch * np.outer(n, n)
    k = np.linalg.inv(frame) @ (np.pi / A * np.ones(3)) + q
    bonds = []
    for axis in range(3):
        for sign in (1, -1):
            site = sign * A / 2 * frame[:, axis]
            bonds.append((np.exp(1j * k @ site), site + u * n))
    return bonds, np.sin(frame.T @ k * A / 2)


def orbital_blocks(q, u, stretch=0.0, ge_split=GE_SPLIT):
    bonds, sines = bond_list(q, u, stretch)
    hop = np.zeros((3, 3), complex)
    for phase, r in bonds:
        d = np.linalg.norm(r)
        direction = np.outer(r, r) / d**2
        hop += phase * (A / 2 / d)**2 * (
            V_PI * I3 + (V_SIGMA - V_PI) * direction)
    # second neighbours on one sublattice couple different cubic p orbitals
    pair = np.outer(sines, sines) - np.diag(sines**2)
    te = TE_SPLIT / 3 * pair
    ge = GE_LEVEL * I3 + ge_split / 3 * pair
    return te, ge, hop


def p_model(q, u=U, soc=SOC, **options):
    te, ge, hop = orbital_blocks(q, u, **options)
    orbital = np.block([[te, hop], [hop.conj().T, ge]])
    return np.kron(orbital, np.eye(2)) + np.kron(np.diag(soc), L_DOT_S)


def sp_model(q, u=U, soc=SOC):
    """p model plus explicit s shells; p_z levels at Z kept for u = soc = 0."""
    te, ge, hop = orbital_blocks(q, u)
    te_z, ge_z = 2 * TE_SPLIT / 3, GE_LEVEL + 2 * GE_SPLIT / 3
    te = te - np.outer(n, n) * 12 * V_SP**2 / (te_z - GE_S)
    ge = ge - np.outer(n, n) * 12 * V_SP**2 / (ge_z - TE_S)
    sp = np.zeros(3, complex)
    for phase, r in bond_list(q, u)[0]:
        d = np.linalg.norm(r)
        sp += phase * V_SP * (A / 2 / d)**2 * r / d
    orbital = np.zeros((8, 8), complex)
    orbital[:3, :3], orbital[3:6, 3:6] = te, ge
    orbital[:3, 3:6], orbital[3:6, :3] = hop, hop.conj().T
    orbital[:3, 7], orbital[7, :3] = -sp, -sp.conj()
    orbital[6, 3:6], orbital[3:6, 6] = sp, sp.conj()
    orbital[6, 6], orbital[7, 7] = TE_S, GE_S
    full = np.kron(orbital, np.eye(2))
    full[:12, :12] += np.kron(np.diag(soc), L_DOT_S)
    return full


def splitting(model, q, top=5, **options):
    energy = np.linalg.eigvalsh(model(q, **options))
    return energy[top] - energy[top - 1]


def slope(model, top=5, q=1e-4, **options):
    return splitting(model, q * x, top, **options) / (2 * q)


def top_spin(model, top=5, **options):
    """Spin along y of the upper valence branch for q along x."""
    state = np.linalg.eigh(model(1e-5 * x, **options))[1][:, top]
    sigma_y = np.tensordot(y, pauli, 1)
    operator = np.kron(np.eye(len(state) // 2), sigma_y)
    return (state.conj() @ operator @ state).real


def closed_mixing(u):
    """Closed forms of D_perp, D_z and w at finite displacement."""
    d_perp = d_z = w = 0.0
    for s in (1, -1):
        d2 = A**2 / 4 + s * A * u / np.sqrt(3) + u**2
        scale = A**2 / 4 / d2
        dv = (V_SIGMA - V_PI) * scale
        part = s * (3 * V_PI * scale + dv * A**2 / (4 * d2))
        d_perp += part
        d_z += part + s * dv * (s * np.sqrt(3) * A * u + 3 * u**2) / d2
        w += A**2 / 4 * dv * (A / (2 * np.sqrt(3)) + s * u) / d2
    return d_perp, d_z, w


def derived_alpha(u=U, soc=SOC, ge_split=GE_SPLIT):
    d_perp, d_z, w = closed_mixing(u)

    def site(level, split, lam):
        off = lam / np.sqrt(2)
        return np.array([[level + 2 * split / 3, off],
                         [off, level - split / 3 - lam / 2]])
    mix = np.diag([d_z, d_perp])
    matrix = np.block([[site(0, TE_SPLIT, soc[0]), mix],
                       [mix, site(GE_LEVEL, ge_split, soc[1])]])
    energy, vectors = np.linalg.eigh(matrix)
    v = vectors[:, 1] * np.sign(vectors[0, 1])
    alpha = np.sqrt(2) * w * (v[0] * v[3] - v[1] * v[2])
    return alpha, energy[1], v


def weak_alpha(u, soc):
    """Lowest order in displacement and in spin-orbit coupling."""
    unit = -4 * u / (np.sqrt(3) * A)
    total, diff = V_SIGMA + 2 * V_PI, V_SIGMA - V_PI
    d_perp, d_z = unit * (2*total + 2*diff), unit * (2*total - 4*diff)
    w = A * diff / np.sqrt(3)
    g_z = 2 * TE_SPLIT / 3 - GE_LEVEL - 2 * GE_SPLIT / 3
    g_perp = 2 * TE_SPLIT / 3 - GE_LEVEL + GE_SPLIT / 3
    gamma = w * (d_perp / g_perp - d_z / g_z)
    alpha = gamma * soc[0] / TE_SPLIT + w * soc[1] * d_z / (g_z * g_perp)
    return alpha, gamma, d_perp, d_z, w


# Closed mixing and velocity against the explicit bond sum
zero = np.zeros(3)
D_perp, D_z, w = closed_mixing(U)
hop_Z = orbital_blocks(zero, U)[2]
axes = np.array([x, y, n])
assert np.allclose(axes @ hop_Z @ axes.T,
                   1j * np.diag([D_perp, D_perp, D_z]), atol=1e-12)
h = 1e-4
d_hop = (orbital_blocks(h*x, U)[2] - orbital_blocks(-h*x, U)[2]) / (2 * h)
assert abs(n @ d_hop @ x + w) < 1e-5 * w
d_te = (orbital_blocks(h*x, U)[0] - orbital_blocks(-h*x, U)[0]) / (2 * h)
assert np.max(abs(d_te)) < 1e-9
small = 1e-3
assert np.allclose(closed_mixing(small), weak_alpha(small, SOC)[2:], rtol=1e-4)

# Rashba coefficient against the full spectrum, for several parameter sets
alpha, E_Z, amp = derived_alpha()
levels = np.linalg.eigvalsh(p_model(zero))
assert abs(levels[5] - E_Z) < 1e-10 and levels[6] - levels[5] > 0.1
for u_test, soc_test, split_test in ((U, SOC, GE_SPLIT), (0.1, SOC, 0.4),
                                     (U, (0.3, 0.4), -0.4)):
    a_test = derived_alpha(u_test, soc_test, split_test)[0]
    numeric = slope(p_model, u=u_test, soc=soc_test, ge_split=split_test)
    assert abs(numeric - abs(a_test)) < 1e-3 * abs(a_test)
numeric_alpha = slope(p_model)

# Weak-coupling law
f = 1e-3
weak_soc = (f * SOC[0], f * SOC[1])
law = abs(weak_alpha(f * U, weak_soc)[0])
assert abs(slope(p_model, u=f * U, soc=weak_soc) / law - 1) < 5e-3

# Both ingredients are needed; no splitting on the polar axis
q_any = np.array([0.03, -0.02, 0.05])
assert splitting(p_model, q_any, u=0.0) < 1e-10
assert splitting(p_model, q_any, soc=(0.0, 0.0)) < 1e-10
assert splitting(p_model, q_any) > 1e-3
assert splitting(p_model, 0.05 * n) < 1e-10
# the j_z = 3/2 valence doublet has no linear splitting for q normal to n
three_half = -TE_SPLIT / 3 + SOC[0] / 2
ge_three_half = GE_LEVEL - GE_SPLIT / 3 + SOC[1] / 2
E_32 = np.linalg.eigvalsh([[three_half, D_perp], [D_perp, ge_three_half]])[0]
assert abs(levels[3] - E_32) < 1e-10
assert slope(p_model, top=3) < 1e-3 * abs(alpha)

# Spin texture and its reversal with the displacement
spin_weight = amp[0]**2 + amp[2]**2
spin = top_spin(p_model)
spin_reversed = top_spin(p_model, u=-U)
assert abs(spin + np.sign(alpha) * spin_weight) < 1e-3
assert abs(spin + spin_reversed) < 1e-3
assert abs(slope(p_model, u=-U) - numeric_alpha) < 1e-6

# The s-shell model keeps the p_z levels it is meant to keep
reference = np.linalg.eigvalsh(sp_model(zero, u=0.0, soc=(0.0, 0.0)))
for level in (2 * TE_SPLIT / 3, GE_LEVEL + 2 * GE_SPLIT / 3):
    assert np.min(abs(reference - level)) < 1e-9

# Range of the linear law and band maxima
grid = np.arange(0.001, 0.6005, 0.001)
split_x = np.array([splitting(p_model, q * x) for q in grid])
departed = abs(split_x / (2 * abs(alpha) * grid) - 1) > 0.1
assert departed.any()
q_linear = grid[np.argmax(departed)]
maxima = []
for direction in (x, y):
    band = [np.linalg.eigvalsh(p_model(q * direction))[5] for q in grid]
    best = int(np.argmax(band))
    maxima.append((grid[best], band[best] - E_Z))
k_F = (3 * np.pi**2 * HOLES * 1e-24 / 4)**(1 / 3)
weak, gamma, D_perp1, D_z1, w0 = weak_alpha(U, SOC)
bond = [np.linalg.norm(s * A / 2 * I3[0] + U * n) for s in (-1, 1)]

print(f"lattice constant a = {A:.2f} A, displacement u = {U:.3f} A")
print(f"short and long bonds = {bond[0]:.3f}, {bond[1]:.3f} A")
print(f"V_sigma, V_pi at a/2 = {V_SIGMA:.2f}, {V_PI:.2f} eV")
print(f"Ge p level above mean Te p level = {GE_LEVEL:.2f} eV")
print(f"trigonal splitting Te, Ge = {TE_SPLIT:.2f}, {GE_SPLIT:.2f} eV")
print(f"lambda Te, Ge = {SOC[0]:.2f}, {SOC[1]:.2f} eV")
print(f"D_perp, D_z (finite u) = {D_perp:.4f}, {D_z:.4f} eV")
print(f"D_perp, D_z (first order) = {D_perp1:.4f}, {D_z1:.4f} eV")
print(f"w (finite u), w (u to 0) = {w:.3f}, {w0:.3f} eV A")
print(f"a_z, a_plus = {amp[0]:.4f}, {amp[1]:.4f}")
print(f"b_z, b_plus = {amp[2]:.4f}, {amp[3]:.4f}")
print(f"valence doublet at Z: E = {E_Z:.4f} eV")
print(f"j_z = 3/2 valence doublet at Z: E = {E_32:.4f} eV")
print(f"gap at Z = {levels[6] - levels[5]:.3f} eV")
print(f"alpha from formula = {alpha:.4f} eV A = {alpha / 10:.5f} eV nm")
print(f"|alpha| from full spectrum = {numeric_alpha:.4f} eV A")
print(f"orbital mixing gamma, weak coupling = {gamma:.3f} eV A")
print(f"alpha, weak-coupling law at these numbers = {weak:.3f} eV A")
print(f"in-plane spin weight a_z^2 + b_z^2 = {spin_weight:.4f}")
print(f"spin along y, upper branch, +u and -u = {spin:.4f}, "
      f"{spin_reversed:.4f}")
for u_value in (0.05, 0.125):
    print(f"alpha at u = {u_value:.3f} A: {derived_alpha(u_value)[0]:.4f} eV A")
print(f"alpha with lambda Ge = 0: {derived_alpha(soc=(SOC[0], 0))[0]:.4f} eV A")
print(f"linear law off by 10 % along x at q = {q_linear:.3f} 1/A")
for name, (q_max, rise) in zip("xy", maxima):
    print(f"band maximum along {name}: q = {q_max:.3f} 1/A, "
          f"{rise:.4f} eV above Z")
for name, direction in (("x", x), ("y", y)):
    print(f"splitting at q = 0.05 1/A along {name} = "
          f"{splitting(p_model, 0.05 * direction):.4f} eV")
print(f"linear law at q = 0.05 1/A = {2 * abs(alpha) * 0.05:.4f} eV")
print("Size of neglected effects:")
print(f"s shells: V_sp = {V_SP:.2f} eV, levels Te {TE_S:.1f}, Ge {GE_S:.1f} eV")
print(f"|alpha| with explicit s shells = {slope(sp_model, top=9):.4f} eV A")
print(f"spin along y with s shells = {top_spin(sp_model, top=9):.4f}")
print(f"|alpha| with lattice stretch {STRETCH:.2f} along n = "
      f"{slope(p_model, stretch=STRETCH):.4f} eV A")
for change in (-0.5, 0.5):
    print(f"alpha with Ge trigonal splitting {change:+.1f} eV = "
          f"{derived_alpha(ge_split=change)[0]:.4f} eV A")
print(f"thermal energy at 300 K = {sc.k * 300 / sc.e:.4f} eV")
print(f"hole density = {HOLES:.1e} cm^-3, k_F (4 equal spherical spin-degenerate valleys) = "
      f"{k_F:.3f} 1/A")
print("verified")
```

Running it gives:

```
lattice constant a = 6.00 A, displacement u = 0.250 A
short and long bonds = 2.863, 3.151 A
V_sigma, V_pi at a/2 = 1.90, -0.40 eV
Ge p level above mean Te p level = 1.50 eV
trigonal splitting Te, Ge = 1.00, 0.00 eV
lambda Te, Ge = 0.60, 0.15 eV
D_perp, D_z (finite u) = -0.6533, 0.6744 eV
D_perp, D_z (first order) = -0.6543, 0.6736 eV
w (finite u), w (u to 0) = 7.856, 7.967 eV A
a_z, a_plus = 0.8142, 0.2227
b_z, b_plus = -0.5022, 0.1878
valence doublet at Z: E = 0.3668 eV
j_z = 3/2 valence doublet at Z: E = -0.2652 eV
gap at Z = 1.263 eV
alpha from formula = 2.9415 eV A = 0.29415 eV nm
|alpha| from full spectrum = 2.9415 eV A
orbital mixing gamma, weak coupling = 12.696 eV A
alpha, weak-coupling law at these numbers = 8.777 eV A
in-plane spin weight a_z^2 + b_z^2 = 0.9151
spin along y, upper branch, +u and -u = -0.9151, 0.9151
alpha at u = 0.050 A: 1.4701 eV A
alpha at u = 0.125 A: 2.5866 eV A
alpha with lambda Ge = 0: 2.6887 eV A
linear law off by 10 % along x at q = 0.037 1/A
band maximum along x: q = 0.073 1/A, 0.1750 eV above Z
band maximum along y: q = 0.081 1/A, 0.1862 eV above Z
splitting at q = 0.05 1/A along x = 0.2439 eV
splitting at q = 0.05 1/A along y = 0.2456 eV
linear law at q = 0.05 1/A = 0.2942 eV
Size of neglected effects:
s shells: V_sp = 1.20 eV, levels Te -10.0, Ge -6.5 eV
|alpha| with explicit s shells = 2.4448 eV A
spin along y with s shells = -0.9345
|alpha| with lattice stretch 0.04 along n = 2.8831 eV A
alpha with Ge trigonal splitting -0.5 eV = 2.9172 eV A
alpha with Ge trigonal splitting +0.5 eV = 3.0423 eV A
thermal energy at 300 K = 0.0259 eV
hole density = 5.0e+20 cm^-3, k_F (4 equal spherical spin-degenerate valleys) = 0.155 1/A
verified
```
